# Area-Specific Resistance of a Growing Chromia Scale: a numerical check

```python
"""Area-specific resistance (ASR) of a growing chromia scale.

Result under test: ASR = X / sigma, and if X^2 = K t (no initial scale,
constant K and sigma), four times the total time gives twice the ASR.
X: thickness, sigma: electronic conductivity, K: parabolic constant,
t: total oxidation time, j: current density, v: evaporation speed.
Material parameters are round or rough typical values for a
chromia-forming steel interconnect in a solid-oxide cell.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

CM_PER_UM = 1e-4
KB_EV = constants.k / constants.e

# Inputs
thickness = 5.0             # um
sigma = 0.01                # S/cm
K = 0.01                    # um^2/h
current = 0.5               # A/cm^2
temperature = 1073.0        # K
kT = KB_EV * temperature    # eV


def slab_asr(length_um, conductivity, cells=1000):
    """Solve for the potential with 1 V across the slab; return V/j."""
    h = length_um * CM_PER_UM / cells
    mid = (np.arange(cells) + 0.5) / cells
    link = conductivity(mid) / h
    matrix = np.diag(link[:-1] + link[1:])
    matrix -= np.diag(link[1:-1], 1) + np.diag(link[1:-1], -1)
    source = np.zeros(cells - 1)
    source[0] = link[0]
    potential = np.linalg.solve(matrix, source)
    return 1.0 / (link[0] * (1.0 - potential[0]))


asr = thickness * CM_PER_UM / sigma
uniform = lambda u: sigma * np.ones_like(u)
graded = lambda u: sigma * (1.0 + u)
assert abs(slab_asr(thickness, uniform) / asr - 1) < 1e-7
graded_asr = slab_asr(thickness, graded)
assert abs(graded_asr / (asr * np.log(2.0)) - 1) < 1e-5
assert abs(slab_asr(2 * thickness, graded) / graded_asr - 2) < 1e-6


def moving_boundary(s, times, cells=40):
    """Full diffusion equation in a growing scale, D = 1, c0/N = s."""
    h = 1.0 / cells
    u = np.linspace(0, 1, cells + 1)

    def rhs(t, state):
        c = np.concatenate(([1.0], state[:-1], [0.0]))
        square = state[-1]
        end_slope = (3 * c[-1] - 4 * c[-2] + c[-3]) / (2 * h)
        x_speed = -s * end_slope            # X dX/dt
        curvature = (c[2:] - 2 * c[1:-1] + c[:-2]) / h**2
        slope = (c[2:] - c[:-2]) / (2 * h)
        change = (curvature + u[1:-1] * x_speed * slope) / square
        return np.append(change, 2 * x_speed)

    start = np.append(1 - u[1:-1], 4e-4)    # linear profile, thin seed
    run = solve_ivp(rhs, (0, times[-1]), start, method="BDF",
                    t_eval=times, rtol=1e-8, atol=1e-11)
    assert run.success
    return run.y[-1]


for s in (0.02, 0.01):
    t_one = 0.25 / s
    squares = moving_boundary(s, [t_one, 4 * t_one])
    pde_ratio = np.sqrt(squares[1] / squares[0])
    assert abs(pde_ratio - 2) < 2e-3        # thin seed lowers it slightly
    relative_K = (squares[1] - squares[0]) / (3 * t_one) / (2 * s)
    pde_coefficient = (1 - relative_K) / s
    assert abs(pde_coefficient - 1 / 3) < 0.01

# Growth laws X^n proportional to t: time is the integral of X^(n-1)
law_ratio = {}
for n in (1, 2, 3):
    elapsed = lambda x: quad(lambda z: z**(n - 1), 0, x)[0]
    target = 4 * elapsed(thickness)
    law_ratio[n] = brentq(lambda x: elapsed(x) - target,
                          thickness, 5 * thickness) / thickness
    assert abs(law_ratio[n] - 4**(1 / n)) < 1e-8

t1 = thickness**2 / K
t4 = 4 * t1
x4 = np.sqrt(K * t4)
asr4 = x4 * CM_PER_UM / sigma


def grow(square_rate, times, start=0.0):
    """Integrate d(X^2)/dt = square_rate(X); return X at the times."""
    run = solve_ivp(lambda t, w: [square_rate(np.sqrt(max(w[0], 0.0)))],
                    (0, times[-1]), [start**2], t_eval=times,
                    rtol=1e-9, atol=1e-11)
    assert run.success
    return np.sqrt(run.y[0])


# Initial scale, with K adjusted so that X(t1) is still the given one
x0 = 0.5
K_seed = (thickness**2 - x0**2) / t1
seed_run = solve_ivp(lambda t, x: K_seed / (2 * x), (0, t4), [x0],
                     t_eval=[t1, t4], rtol=1e-9, atol=1e-11).y[0]
seed_ratio = np.sqrt(4 * thickness**2 - 3 * x0**2) / thickness
assert abs(seed_run[1] / seed_run[0] - seed_ratio) < 1e-6

# Evaporation
evaporation = []
for v in (1e-4, 5e-4):                      # um/h
    limit = K / (2 * v)
    xs = grow(lambda x: K - 2 * v * x, [t1, t4])
    for x, t in zip(xs, (t1, t4)):
        root = brentq(lambda q: -q - np.log1p(-q) - v * t / limit,
                      1e-6, 1 - 1e-12) * limit
        assert abs(x - root) < 1e-4
    evaporation.append((v, limit, xs[0], xs[1]))


# Ion drift in the field of the imposed current
def drift_factor(y):
    return 1.0 if abs(y) < 1e-10 else y / -np.expm1(-y)


def drift_flux(y, cells=400):
    """Discrete drift-diffusion flux for c = 1 and 0 at the faces."""
    h = 1.0 / cells
    left, right = 1 / h + y / 2, 1 / h - y / 2
    size = cells - 1
    matrix = (left + right) * np.eye(size)
    matrix -= right * np.eye(size, k=1) + left * np.eye(size, k=-1)
    source = np.zeros(size)
    source[0] = left
    c = np.linalg.solve(matrix, source)
    return left - right * c[0]


ion_charge = 3
drop1, drop4 = current * asr, current * asr4
y1 = ion_charge * drop1 / kT
for y in (y1, -y1, 2 * y1, -2 * y1):
    assert abs(drift_flux(y) / drift_factor(y) - 1) < 1e-4
drift = []
for sign in (1, -1):
    a = sign * y1 / thickness
    xs = grow(lambda x: K * drift_factor(a * x), [t1, t4])
    for x, t in zip(xs, (t1, t4)):
        t_quad = quad(lambda z: 2 * z / (K * drift_factor(a * z)), 0, x)[0]
        assert abs(t_quad / t - 1) < 1e-5
    drift.append(xs)

# Temperature raised after t1
E_growth, E_sigma, hot = 2.3, 0.6, temperature + 50
inverse_step = 1 / kT - 1 / (KB_EV * hot)
K_factor = np.exp(E_growth * inverse_step)
sigma_factor = np.exp(E_sigma * inverse_step)
hot_x = grow(lambda x: K * K_factor, [3 * t1], start=thickness)[0]
hot_asr = hot_x * CM_PER_UM / (sigma * sigma_factor)
hot_ratio = np.sqrt(1 + 3 * K_factor) / sigma_factor
assert abs(hot_asr / asr - hot_ratio) < 1e-6

# Small effects and contact resistance
contact = 0.005                             # ohm cm^2
contact_ratio = (asr4 + contact) / (asr + contact)
defect_fraction = 1e-4
K_loss = defect_fraction / 3
field = current / sigma                     # V/cm
hop_nm = 0.3
hop = field * hop_nm * 1e-7 / (2 * kT)
trial = 0.1                                 # trial value of hop energy / 2kT
excess = (np.exp(trial) - np.exp(-trial)) / (2 * trial) - 1
assert abs(excess / (trial**2 / 6) - 1) < 1e-3
kappa = 0.03                                # W/(cm K)
heat_density = current**2 / sigma           # W/cm^3
x4_cm = x4 * CM_PER_UM
heating = quad(lambda x: heat_density * x / kappa, 0, x4_cm)[0]
assert abs(heating / (current * drop4 * x4_cm / (2 * kappa)) - 1) < 1e-9
cr_density = 4e22                           # cm^-3
speed = K / (2 * thickness) * CM_PER_UM / 3600
ion_current = ion_charge * constants.e * cr_density * speed
assert ion_current < 1e-4 * current

print(f"Thickness: {thickness:.1f} um")
print(f"Thickness for the division: {thickness * CM_PER_UM:.1e} cm")
print(f"Conductivity: {sigma:.3f} S/cm")
print(f"ASR: {asr:.4f} ohm cm^2")
print(f"ASR converted: {asr * 1e-4:.1e} ohm m^2")
print(f"Parabolic constant K: {K:.3f} um^2/h")
print(f"Total time t1: {t1:.0f} h; 4 t1: {t4:.0f} h")
print(f"Further exposure after t1: {t4 - t1:.0f} h")
print(f"Thickness at 4 t1: {x4:.2f} um")
print(f"ASR at 4 t1: {asr4:.4f} ohm cm^2; ratio {asr4 / asr:.4f}")
print(f"Ratio if 4 t1 is added after t1: {np.sqrt(K*5*t1)/thickness:.3f}")
print(f"Current density: {current:.2f} A/cm^2")
print(f"Voltage drop at t1, 4 t1: {drop1:.4f}, {drop4:.4f} V")
print(f"Heat at t1, 4 t1: {current*drop1:.4f}, {current*drop4:.4f} W/cm^2")
print(f"Graded sigma (0.01 to 0.02 S/cm) ASR: {graded_asr:.4f} ohm cm^2")
print(f"Moving-boundary ratio, thin seed, s=0.01: {pde_ratio:.4f}")
print(f"Moving-boundary K loss divided by s: {pde_coefficient:.4f}")
for n in law_ratio:
    print(f"Thickness ratio for X^{n} law: {law_ratio[n]:.4f}")
print(f"Initial scale: {x0:.2f} um; ratio {seed_ratio:.4f}")
for v, limit, xa, xb in evaporation:
    print(f"Evaporation speed: {v:.1e} um/h; limit {limit:.1f} um")
    print(f"  X(t1), X(4 t1): {xa:.3f}, {xb:.3f} um; ratio {xb/xa:.3f}")
print(f"Temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"Ion charge number: {ion_charge}; drift y at 5 um: {y1:.3f}")
print(f"Flux factor at 5 um, outward push: {drift_factor(y1):.3f}")
print(f"Flux factor at 5 um, inward push: {drift_factor(-y1):.3f}")
for name, xs in zip(("outward", "inward"), drift):
    print(f"Drift {name}: X = {xs[0]:.3f}, {xs[1]:.3f} um; "
          f"ratio {xs[1]/xs[0]:.3f}")
print(f"Activation of K, sigma: {E_growth:.1f}, {E_sigma:.1f} eV")
print(f"Temperature after t1 in hot case: {hot:.0f} K")
print(f"Factors on K, sigma: {K_factor:.3f}, {sigma_factor:.3f}")
print(f"Hot case at 4 t1: X = {hot_x:.2f} um, ASR = {hot_asr:.4f} ohm cm^2")
print(f"Hot case ASR ratio: {hot_ratio:.3f}")
print(f"Contact resistance: {contact:.3f} ohm cm^2")
print(f"Ratio with contact: {contact_ratio:.3f}")
print(f"Defect fraction: {defect_fraction:.0e}; K loss {K_loss:.1e}")
print(f"Field: {field * 1e-6:.1e} MV/cm")
print(f"Hop length: {hop_nm:.1f} nm; hop energy / 2kT: {hop:.1e}")
print(f"Non-ohmic fraction: {hop**2 / 6:.1e}")
print(f"Thermal conductivity: {kappa:.2f} W/(cm K)")
print(f"Joule temperature rise across 10 um: {heating:.1e} K")
print(f"Chromium density in oxide: {cr_density:.0e} cm^-3")
print(f"Ionic growth current at 5 um: {ion_current:.1e} A/cm^2")
print("OK")
```

Output:

```
Thickness: 5.0 um
Thickness for the division: 5.0e-04 cm
Conductivity: 0.010 S/cm
ASR: 0.0500 ohm cm^2
ASR converted: 5.0e-06 ohm m^2
Parabolic constant K: 0.010 um^2/h
Total time t1: 2500 h; 4 t1: 10000 h
Further exposure after t1: 7500 h
Thickness at 4 t1: 10.00 um
ASR at 4 t1: 0.1000 ohm cm^2; ratio 2.0000
Ratio if 4 t1 is added after t1: 2.236
Current density: 0.50 A/cm^2
Voltage drop at t1, 4 t1: 0.0250, 0.0500 V
Heat at t1, 4 t1: 0.0125, 0.0250 W/cm^2
Graded sigma (0.01 to 0.02 S/cm) ASR: 0.0347 ohm cm^2
Moving-boundary ratio, thin seed, s=0.01: 1.9994
Moving-boundary K loss divided by s: 0.3316
Thickness ratio for X^1 law: 4.0000
Thickness ratio for X^2 law: 2.0000
Thickness ratio for X^3 law: 1.5874
Initial scale: 0.50 um; ratio 1.9925
Evaporation speed: 1.0e-04 um/h; limit 50.0 um
  X(t1), X(4 t1): 4.835, 9.345 um; ratio 1.933
Evaporation speed: 5.0e-04 um/h; limit 10.0 um
  X(t1), X(4 t1): 4.204, 6.983 um; ratio 1.661
Temperature: 1073 K; kT: 0.09246 eV
Ion charge number: 3; drift y at 5 um: 0.811
Flux factor at 5 um, outward push: 1.460
Flux factor at 5 um, inward push: 0.649
Drift outward: X = 5.778, 13.596 um; ratio 2.353
Drift inward: X = 4.406, 7.888 um; ratio 1.790
Activation of K, sigma: 2.3, 0.6 eV
Temperature after t1 in hot case: 1123 K
Factors on K, sigma: 3.027, 1.335
Hot case at 4 t1: X = 15.87 um, ASR = 0.1189 ohm cm^2
Hot case ASR ratio: 2.378
Contact resistance: 0.005 ohm cm^2
Ratio with contact: 1.909
Defect fraction: 1e-04; K loss 3.3e-05
Field: 5.0e-05 MV/cm
Hop length: 0.3 nm; hop energy / 2kT: 8.1e-06
Non-ohmic fraction: 1.1e-11
Thermal conductivity: 0.03 W/(cm K)
Joule temperature rise across 10 um: 4.2e-04 K
Chromium density in oxide: 4e+22 cm^-3
Ionic growth current at 5 um: 5.3e-07 A/cm^2
OK
```
